# Sign Reversal of Surface Stress under a Decaying Composition Wave: verification in Python

```python
"""
Result under test: a composition wave c = delta*cos(k x)*exp(-q z) below a flat
free surface (z = depth) with misfit strain eta*c gives the surface stress
    sigma_xx(x,0) = E/(1-nu) * eta*delta * cos(k x) * (k-q)/(k+q),
which reverses sign at q = k.
E, nu: Young modulus and Poisson ratio; k: lateral wavenumber; q: decay rate.
Plane strain in y, linear elasticity, tension positive.
The numerical side solves the displacement equations by Chebyshev collocation,
with depth in units of 1/k; no stress function is used there.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq


def chebyshev(n, depth):
    j = np.arange(n + 1)
    x = np.cos(np.pi * j / n)
    weight = np.ones(n + 1)
    weight[0] = weight[-1] = 2.0
    weight *= (-1.0) ** j
    diff = x[:, None] - x[None, :] + np.eye(n + 1)
    d = np.outer(weight, 1 / weight) / diff
    d -= np.diag(d.sum(axis=1))
    return depth * (1 - x) / 2, -2 / depth * d


def solve_half_space(stiff, t_xx, t_zz, profile, shear=0.0, n=80, depth=20.0):
    """Amplitudes of stress for u = U sin(x), w = W cos(x), k = 1.
    stiff = (Cxx, Czz, Cxz, Cshear); t_xx, t_zz = misfit stresses."""
    cxx, czz, cxz, cs = stiff
    z, d = chebyshev(n, depth)
    one = np.eye(n + 1)
    g = profile(z)
    op_xx = np.hstack([cxx * one, cxz * d])
    op_zz = np.hstack([cxz * one, czz * d])
    op_xz = np.hstack([cs * d, -cs * one])
    a = np.vstack([d @ op_xz - op_xx, op_xz + d @ op_zz])
    b = np.concatenate([-t_xx * g, t_zz * (d @ g)])
    m = n + 1
    a[0], b[0] = op_xz[0], shear
    a[m], b[m] = op_zz[0], t_zz * g[0]
    a[n], b[n] = 0.0, 0.0
    a[n, n] = 1.0
    a[m + n], b[m + n] = 0.0, 0.0
    a[m + n, m + n] = 1.0
    s = np.linalg.solve(a, b)
    return {"z": z, "xx": op_xx @ s - t_xx * g, "zz": op_zz @ s - t_zz * g,
            "xz": op_xz @ s, "strain_sum": s[:m] + d @ s[m:], "g": g}


def decay(ratio):
    return lambda z: np.exp(-ratio * z)


def isotropic(E, nu):
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    return (lam + 2 * mu, lam + 2 * mu, lam, mu), 3 * lam + 2 * mu


def derived_fields(r, z):
    """Stress-function result for q/k = r, in units of E*eta*delta/(1-nu)."""
    eq, ek = np.exp(-r * z), np.exp(-z)
    b0 = eq - ek + (r - 1) * z * ek
    b1 = -r * eq + ek + (r - 1) * (1 - z) * ek
    b2 = r * r * eq - ek + (r - 1) * (z - 2) * ek
    return -b2 / (r * r - 1), b0 / (r * r - 1), -b1 / (r * r - 1)


def surface_factor(r):
    return (1 - r) / (1 + r)


# Isotropic fields, surface values and transverse stress
worst = 0.0
for nu in (0.1, 0.22, 0.4):
    stiff, t = isotropic(1.0, nu)
    M = 1 / (1 - nu)
    for r in (0.4, 0.8, 1.5, 4.0):
        s = solve_half_space(stiff, t, t, decay(r))
        upper = s["z"] < 8
        for name, ref in zip(("xx", "zz", "xz"), derived_fields(r, s["z"])):
            err = np.max(np.abs(s[name] / M - ref)[upper])
            worst = max(worst, err)
        assert abs(s["xx"][0] / M - surface_factor(r)) < 1e-6
        yy = stiff[2] * s["strain_sum"][0] - t
        assert abs(yy - (nu * M * surface_factor(r) - 1)) < 1e-6
        assert yy < 0
    s = solve_half_space(stiff, t, t, decay(1.0))
    for name in ("xx", "zz", "xz"):
        assert np.max(np.abs(s[name])) < 1e-6
    yy = stiff[2] * s["strain_sum"] - t * s["g"]
    assert np.max(np.abs(yy + s["g"])) < 1e-6
assert worst < 1e-6


def numerical_zero(stiff, t_xx, t_zz):
    def surface(r):
        return solve_half_space(stiff, t_xx, t_zz, decay(r))["xx"][0]
    assert surface(0.5) > 0 > surface(2.5)
    return brentq(surface, 0.5, 2.5, xtol=1e-10)


stiff, t = isotropic(1.0, 0.22)
iso_zero = numerical_zero(stiff, t, t)
assert abs(iso_zero - 1) < 1e-6

# Depth-weight formula on a profile that is not an exponential
gauss = solve_half_space(stiff, t, t, lambda z: np.exp(-z * z / 2))
gauss_num = gauss["xx"][0] * (1 - 0.22)
gauss_ref = -1 + 2 * quad(lambda z: np.exp(-z - z * z / 2), 0, 20)[0]
assert abs(gauss_num - gauss_ref) < 1e-6

# Surface undulation enters as a shear traction sigma0*a*k
wave = solve_half_space(stiff, 0.0, 0.0, decay(1.0), shear=1.0)
assert abs(wave["xx"][0] + 2) < 1e-6

# Example: rough typical values for a silicon-germanium film
C11, C12, C44 = 155.0, 59.0, 76.0        # GPa
dC11, dC12 = -37.0, -16.0                # GPa per unit Ge fraction
eta, mean_c, delta = 0.042, 0.30, 0.05
wavelength, thickness, layer = 100.0, 50.0, 0.14   # nm
softening_rate, heating = 7e-5, 600.0    # 1/K, K
k = 2 * np.pi / wavelength
K = (C11 + 2 * C12) / 3
G_voigt = (C11 - C12 + 3 * C44) / 5
G_reuss = 5 * C44 * (C11 - C12) / (4 * C44 + 3 * (C11 - C12))
G = (G_voigt + G_reuss) / 2
E = 9 * K * G / (3 * K + G)
nu = (3 * K - 2 * G) / (2 * (3 * K + G))
M = E / (1 - nu)
scale = M * eta * delta
sigma0 = -M * eta * mean_c

# Cubic crystal, (001) surface, modulation along [100] or [110]
cubic100 = (C11, C11, C12, C44)
cubic110 = ((C11 + C12) / 2 + C44, C11, C12, C44)
T = (C11 + 2 * C12) * eta * delta
zener = 2 * C44 / (C11 - C12)
zero100 = numerical_zero(cubic100, T, T)
zero110 = numerical_zero(cubic110, T, T)
assert abs(zero100 - 1) < 1e-6
assert abs(zero110 - np.sqrt((1 + zener) / 2)) < 1e-6
s = solve_half_space(cubic110, T, T, decay(zero110))
assert max(np.max(np.abs(s[c])) for c in ("xx", "zz", "xz")) < 1e-6

# Composition-dependent moduli acting on the mean elastic strain
strain_in = -eta * mean_c
strain_z = -2 * C12 / C11 * strain_in
Txx = T - delta * ((dC11 + dC12) * strain_in + dC12 * strain_z)
Tzz = T - delta * (2 * dC12 * strain_in + dC11 * strain_z)
e_xx, e_zz = np.linalg.solve([[C11, C12], [C12, C11]], [Txx, Tzz])
zero_moduli = numerical_zero(cubic100, Txx, Tzz)
assert abs(zero_moduli - np.sqrt(e_zz / e_xx)) < 1e-6

# Undulation with Ge-rich crests, amplitude of one atomic layer
undulation = -2 * layer * k * sigma0
zero_undulation = brentq(
    lambda r: scale * surface_factor(r) + undulation, 0.1, 20)

print(f"C11, C12, C44 (rough): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"dC11/dc, dC12/dc (rough): {dC11:.0f}, {dC12:.0f} GPa")
print(f"misfit per unit Ge fraction (rough): {eta:.3f}")
print(f"mean Ge fraction, wave amplitude: {mean_c:.2f}, {delta:.2f}")
print(f"wavelength: {wavelength:.0f} nm; k = {k:.5f} 1/nm")
print(f"critical decay length 1/k: {1 / k:.2f} nm")
print(f"Hill averages: E = {E:.1f} GPa, nu = {nu:.4f}")
print(f"E/(1-nu): {M:.1f} GPa")
print(f"misfit strain amplitude: {eta * delta:.5f}")
print(f"stress scale E*eta*delta/(1-nu): {scale:.4f} GPa")
print(f"mean film stress, isotropic: {sigma0:.3f} GPa")

iso_stiff, iso_t = isotropic(E, nu)
for length in (5.0, 40.0):
    r = 1 / (length * k)
    value = scale * surface_factor(r)
    source = iso_t * eta * delta
    s = solve_half_space(iso_stiff, source, source, decay(r))
    assert abs(s["xx"][0] - value) < 1e-6
    coarse = solve_half_space(iso_stiff, source, source, decay(r), n=60)
    deep = solve_half_space(iso_stiff, source, source, decay(r), depth=26.0)
    shift_n = abs(coarse["xx"][0] - s["xx"][0])
    shift_d = abs(deep["xx"][0] - s["xx"][0])
    assert max(shift_n, shift_d) < 1e-6
    balance = quad(lambda z: derived_fields(r, z)[0], 0, 80, limit=200)[0]
    assert abs(balance) < 1e-7
    grid = np.linspace(0, 15, 3001)
    sign = np.sign(derived_fields(r, grid)[0])
    places = np.where(sign[:-1] * sign[1:] < 0)[0]
    assert len(places) == 2
    zeros = [brentq(lambda z: derived_fields(r, z)[0],
                    grid[i], grid[i + 1]) / k for i in places]
    yy = nu * value - E * eta * delta
    a100 = solve_half_space(cubic100, T, T, decay(r))["xx"][0]
    a110 = solve_half_space(cubic110, T, T, decay(r))["xx"][0]
    am = solve_half_space(cubic100, Txx, Tzz, decay(r))["xx"][0]
    cut = -scale * 2 / (1 + r) * np.exp(-(1 + r) * k * thickness)
    print(f"--- decay length {length:.0f} nm: q = {1 / length:.4f} 1/nm")
    print(f"q/k: {r:.4f}; factor (k-q)/(k+q): {surface_factor(r):.4f}")
    print(f"modulated surface sigma_xx, Ge-rich line: {value:.4f} GPa")
    print(f"modulated surface sigma_yy, Ge-rich line: {yy:.4f} GPa")
    print(f"modulated sigma_xx zeros, endless wave: {zeros[0]:.2f}, {zeros[1]:.2f} nm")
    print(f"cubic modulated sigma_xx, [100] and [110]: {a100:.4f}, {a110:.4f} GPa")
    print(f"[100] with varying moduli: {am:.4f} GPa")
    print(f"change if wave ends at {thickness:.0f} nm: {cut:.2e} GPa")
    print(f"shift, 60 to 80 intervals: {shift_n:.1e} GPa")
    print(f"shift, domain 20/k to 26/k: {shift_d:.1e} GPa")

print("--- position of the sign reversal")
print(f"isotropic, numerical q/k: {iso_zero:.6f}")
print(f"Zener ratio A: {zener:.4f}")
print(f"cubic, numerical q/k: [100] {zero100:.6f}, [110] {zero110:.4f}")
print(f"critical decay length for [110]: {1 / (k * zero110):.2f} nm")
print(f"[100] with varying moduli, q/k: {zero_moduli:.4f}")
print(f"undulation amplitude (one layer, rough): {layer:.2f} nm")
print(f"undulation stress at crest, isotropic: {undulation:.4f} GPa")
print(f"q/k of reversal with undulation, isotropic: {zero_undulation:.4f}")
print(f"softening rate (rough): {softening_rate:.0e} 1/K")
print(f"softening over {heating:.0f} K: {100 * softening_rate * heating:.1f} %")
print(f"Gaussian profile exp(-(kz)^2/2), factor: {gauss_num:.5f}")
print(f"same from depth-weight integral: {gauss_ref:.5f}")
print(f"largest field error / stress scale: {worst:.1e}")
print("all assertions hold")
```

Running it gives:

```
C11, C12, C44 (rough): 155, 59, 76 GPa
dC11/dc, dC12/dc (rough): -37, -16 GPa
misfit per unit Ge fraction (rough): 0.042
mean Ge fraction, wave amplitude: 0.30, 0.05
wavelength: 100 nm; k = 0.06283 1/nm
critical decay length 1/k: 15.92 nm
Hill averages: E = 154.0 GPa, nu = 0.2180
E/(1-nu): 196.9 GPa
misfit strain amplitude: 0.00210
stress scale E*eta*delta/(1-nu): 0.4135 GPa
mean film stress, isotropic: -2.481 GPa
--- decay length 5 nm: q = 0.2000 1/nm
q/k: 3.1831; factor (k-q)/(k+q): -0.5219
modulated surface sigma_xx, Ge-rich line: -0.2158 GPa
modulated surface sigma_yy, Ge-rich line: -0.3704 GPa
modulated sigma_xx zeros, endless wave: 5.80, 38.76 nm
cubic modulated sigma_xx, [100] and [110]: -0.1950, -0.1826 GPa
[100] with varying moduli: -0.1794 GPa
change if wave ends at 50 nm: -3.88e-07 GPa
shift, 60 to 80 intervals: 2.9e-12 GPa
shift, domain 20/k to 26/k: 1.9e-12 GPa
--- decay length 40 nm: q = 0.0250 1/nm
q/k: 0.3979; factor (k-q)/(k+q): 0.4307
modulated surface sigma_xx, Ge-rich line: 0.1781 GPa
modulated surface sigma_yy, Ge-rich line: -0.2845 GPa
modulated sigma_xx zeros, endless wave: 11.98, 73.89 nm
cubic modulated sigma_xx, [100] and [110]: 0.1619, 0.2020 GPa
[100] with varying moduli: 0.1681 GPa
change if wave ends at 50 nm: -7.32e-03 GPa
shift, 60 to 80 intervals: 1.0e-11 GPa
shift, domain 20/k to 26/k: 1.1e-11 GPa
--- position of the sign reversal
isotropic, numerical q/k: 1.000000
Zener ratio A: 1.5833
cubic, numerical q/k: [100] 1.000000, [110] 1.1365
critical decay length for [110]: 14.00 nm
[100] with varying moduli, q/k: 1.0476
undulation amplitude (one layer, rough): 0.14 nm
undulation stress at crest, isotropic: 0.0436 GPa
q/k of reversal with undulation, isotropic: 1.2360
softening rate (rough): 7e-05 1/K
softening over 600 K: 4.2 %
Gaussian profile exp(-(kz)^2/2), factor: 0.31136
same from depth-weight integral: 0.31136
largest field error / stress scale: 2.2e-08
all assertions hold
```
